**Friedel sum rule and Kohn-Sham conductance of an Anderson junction**

For one level with repulsion U and flat widths Γ_L and Γ_R (Γ = Γ_L + Γ_R), the zero-temperature linear conductance is (2e²/h)(4Γ_LΓ_R/Γ²) sin²(πn/2), where n is the level occupation summed over spins. The program obtains n from a numerical renormalization group ground state and the scattering phase δ separately from the lowest excitation energies. It asserts that 2δ/π agrees with n within 0.01, and that the interacting conductance agrees with the Kohn-Sham one, found by lattice wave matching, within 0.015 of 2e²/h. A self-consistent second-order self-energy is asserted to obey the sum rule and the transmission formulas; the one-shot version, printed for contrast, misses the sum rule by 0.11. The free-level limit and the closed Bethe-ansatz Kondo scale check the renormalization group code. In the output the two conductances differ by at most 0.001 of 2e²/h at four gate positions, while Hartree theory with equal spin occupations is far off away from half filling. Further lines estimate, for rough silicon-donor parameters, the effect of temperature at half filling and the charge on one upper valley level with wide-band leads. A last test uses a symmetric band of half-width 50 meV and shows that the formula is only approximate for a finite band. It does not size the error for a real donor lead, which has only its lower band edge near the Fermi level.

## Numerical check

```python
"""Result under test: for one level (energy e0, repulsion U, flat width G = GL + GR)
at zero temperature, conductance = (2e^2/h) (4 GL GR / G^2) sin^2(pi n / 2), with n the
level occupation (both spins), so a Kohn-Sham level with the same n conducts equally.
Energies are in meV from the Fermi level. The interacting side is a numerical
renormalization group (NRG) run: n is an expectation value, and the phase shift is read
from the lowest particle and hole energies, without use of the sum rule."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import fftconvolve

GL, GR, U = 3.0, 2.0, 30.0          # rough values for a donor in a silicon transistor
G = GL + GR
VALLEY_GAP, LEAD_FERMI, TEMP = 12.0, 50.0, 0.05   # meV, meV, K
WIDE = 1000.0                        # half bandwidth standing for the wide band
LAM, SITES, KEEP = 3.0, 34, 300      # log discretization, chain length, kept states
KB = const.k / const.e * 1e3         # meV per K
G0 = 2 * const.e**2 / const.h * 1e6  # microsiemens
ASYM = 4 * GL * GR / G**2


def chain_hoppings(half_band):
    """Hoppings of the chain that represents a flat band seen by the level."""
    m = np.arange(SITES - 2, dtype=float)
    t = half_band * (1 + 1 / LAM) / 2 * LAM**(-m / 2) * (1 - LAM**(-m - 1))
    t /= np.sqrt((1 - LAM**(-2 * m - 1)) * (1 - LAM**(-2 * m - 3)))
    # standard factor restoring the low-energy width after discretization
    restore = 0.5 * (LAM + 1) / (LAM - 1) * np.log(LAM)
    return np.concatenate([[np.sqrt(restore * G * half_band / np.pi)], t])


def nrg(level, repulsion, half_band, field=0.0):
    """Return (n_up, n_down) and lowest particle and hole excitation energies."""
    energy = {(0, 0): np.array([0.0]), (1, 0): np.array([level - field / 2]),
              (0, 1): np.array([level + field / 2]),
              (1, 1): np.array([2 * level + repulsion])}
    one = np.ones((1, 1))
    create_up = {(0, 0): one, (0, 1): one}
    create_dn = {(0, 0): one, (1, 0): -one}
    occ = {k: np.array([[[float(k[0])]], [[float(k[1])]]]) for k in energy}
    for hop in chain_hoppings(half_band):
        keys = {(a + i, b + j) for a, b in energy for i in (0, 1) for j in (0, 1)}
        solved = {}
        for a, b in keys:
            # new site empty, up, down, doubly occupied
            olds = [(a, b), (a - 1, b), (a, b - 1), (a - 1, b - 1)]
            dims = [len(energy[o]) if o in energy else 0 for o in olds]
            edge = np.concatenate([[0], np.cumsum(dims)])
            part = [slice(edge[i], edge[i + 1]) for i in range(4)]
            ham = np.diag(np.concatenate([energy[o] for o in olds if o in energy]))
            sign = (-1)**(a + b)
            for row, col, op, s in ((0, 1, create_up, -sign), (2, 3, create_up, sign),
                                    (0, 2, create_dn, -sign), (1, 3, create_dn, -sign)):
                if dims[row] and dims[col]:
                    ham[part[row], part[col]] = hop * s * op[olds[col]]
            val, vec = np.linalg.eigh(ham, UPLO='U')
            solved[(a, b)] = (val, vec, part, olds)
        levels = np.sort(np.concatenate([v[0] for v in solved.values()]))
        ground = levels[0]
        cut = levels[min(KEEP, len(levels)) - 1] - ground
        cut *= 1 + 1e-6              # keep degenerate multiplets whole
        new_energy, vecs, new_occ = {}, {}, {}
        for key, (val, vec, part, olds) in solved.items():
            count = int(np.sum(val - ground <= cut))
            if count:
                new_energy[key] = val[:count] - ground
                v = vec[:, :count]
                vecs[key] = [v[p] for p in part]
                new_occ[key] = sum(x.T @ occ[o] @ x
                                   for x, o in zip(vecs[key], olds) if o in occ)
        create_up, create_dn = {}, {}
        for (a, b), src in vecs.items():
            s = (-1)**(a + b)
            if (a + 1, b) in vecs:
                tgt = vecs[(a + 1, b)]
                create_up[(a, b)] = s * (tgt[1].T @ src[0] - tgt[3].T @ src[2])
            if (a, b + 1) in vecs:
                tgt = vecs[(a, b + 1)]
                create_dn[(a, b)] = s * (tgt[2].T @ src[0] + tgt[3].T @ src[1])
        energy, occ = new_energy, new_occ
    g = min(energy, key=lambda k: energy[k][0])
    assert g == (SITES // 2, SITES // 2), "ground state is not the expected singlet"
    return occ[g][:, 0, 0], energy[(g[0] + 1, g[1])][0], energy[(g[0] - 1, g[1])][0]


def phase_from_spectrum(particle, hole, half_band):
    """Phase shift of the free level whose chain has the same excitation asymmetry."""
    hops = chain_hoppings(half_band)

    def asymmetry(phase):
        ham = np.diag(hops, 1) + np.diag(hops, -1)
        ham[0, 0] = G / 2 / np.tan(phase)
        ev = np.linalg.eigvalsh(ham)
        p, h = ev[SITES // 2], -ev[SITES // 2 - 1]
        return (p - h) / (p + h)

    target = (particle - hole) / (particle + hole)
    return brentq(lambda d: asymmetry(d) - target, 0.03 * np.pi, 0.97 * np.pi)


def landauer_by_waves(level):
    """Transmission at the Fermi level from wave matching on two lattice leads."""
    t = WIDE / 2
    tl, tr, z = np.sqrt(GL * t / 2), np.sqrt(GR * t / 2), 1j
    mat = np.array([[t / z, 0, -tl], [0, t / z, -tr], [tl, tr, -level]])
    reflected, transmitted, _ = np.linalg.solve(mat, np.array([-t * z, 0, -tl]))
    assert abs(abs(reflected)**2 + abs(transmitted)**2 - 1) < 1e-9
    return abs(transmitted)**2


def skeleton_second_order(level, repulsion):
    """Self-consistent second-order self-energy in the strict wide-band limit."""
    half, dw = 10000, 0.05
    w = dw * np.arange(-half, half + 1)
    pos = (w > 0) + 0.5 * (np.arange(-half, half + 1) == 0)
    neg = 1 - pos
    j = np.arange(-2 * half, 2 * half + 1)
    kernel = np.where(j % 2 != 0, 2.0 / np.where(j == 0, 1, j), 0.0)
    tail = G / (2 * np.pi * half * dw)
    spec = G / 2 / np.pi / ((w - level)**2 + G**2 / 4)
    n = 2 * (dw * np.sum(spec * neg) + tail)
    first = None
    for _ in range(60):
        p, q = spec * pos, spec * neg
        rate = fftconvolve(fftconvolve(p, p, 'same'), q[::-1], 'same')
        rate += fftconvolve(fftconvolve(q, q, 'same'), p[::-1], 'same')
        rate *= (repulsion * dw)**2
        real = fftconvolve(kernel, rate, 'valid')
        shift = level + repulsion * n / 2
        green = 1 / (w - shift - real + 1j * (np.pi * rate + G / 2))
        new_spec = -green.imag / np.pi
        new_n = 2 * (dw * np.sum(new_spec * neg) + tail)
        phase = np.arctan2(G / 2, shift + real[half])
        if first is None:
            first = new_n - 2 * phase / np.pi
        change = abs(new_n - n)
        spec, n = 0.6 * spec + 0.4 * new_spec, 0.6 * n + 0.4 * new_n
    assert change < 1e-6, "self-consistency not reached"
    return new_n, phase, green[half], first


print(f"U = {U:.1f} meV, Gamma_L = {GL:.1f} meV, Gamma_R = {GR:.1f} meV")
print(f"conductance quantum 2e^2/h = {G0:.3f} uS")
print(f"coupling factor 4 GL GR/G^2 = {ASYM:.4f}")
print(f"NRG half bandwidth = {WIDE:.0f} meV, kept states = {KEEP}")

# free level: checks the NRG code against the closed result
free_occ, p, h = nrg(2.0, 0.0, WIDE)
free_exact = 1 - 2 / np.pi * np.arctan(2 * 2.0 / G)
free_phase = phase_from_spectrum(p, h, WIDE)
print(f"U=0, level 2 meV: n NRG {free_occ.sum():.4f}, closed form {free_exact:.4f}")
assert abs(free_occ.sum() - free_exact) < 0.006
assert abs(2 * free_phase / np.pi - free_exact) < 0.006

# interacting junction at four gate positions
previous_n, results = 2.0, {}
for e0 in (-15.0, -5.0, 0.0, 5.0):
    occupation, p, h = nrg(e0, U, WIDE)
    n = occupation.sum()
    phase = phase_from_spectrum(p, h, WIDE)
    true_g = ASYM * np.sin(phase)**2
    ks_level = G / 2 / np.tan(np.pi * n / 2)
    ks_g = landauer_by_waves(ks_level)
    hartree_n = brentq(lambda x: x - 1 + 2 / np.pi
                       * np.arctan((2 * e0 + U * x) / G), 0, 2)
    hartree_g = landauer_by_waves(e0 + U * hartree_n / 2)
    print(f"level e0 = {e0:.1f} meV: n = {n:.4f}, 2 delta/pi = {2*phase/np.pi:.4f}")
    print(f"  KS level {ks_level:.3f} meV, Hxc potential {ks_level - e0:.3f} meV")
    print(f"  G/(2e^2/h): interacting {true_g:.4f}, KS {ks_g:.4f}")
    print(f"  G: interacting {true_g*G0:.2f} uS, KS {ks_g*G0:.2f} uS")
    print(f"  Hartree: n = {hartree_n:.4f}, G/(2e^2/h) = {hartree_g:.4f}")
    assert abs(occupation[0] - occupation[1]) < 1e-3      # non-magnetic
    assert abs(2 * phase / np.pi - n) < 0.01              # sum rule
    assert abs(true_g - ks_g) < 0.015                     # equality of conductances
    assert abs(ks_g - ASYM * np.sin(np.pi * n / 2)**2) < 1e-8
    assert n < previous_n                                 # level and n map one to one
    previous_n = n
    results[e0] = (n, phase, true_g, ks_g, hartree_g)
assert max(abs(r[4] - r[2]) for r in results.values()) > 0.02   # Hartree does fail

# Green-function route: frequency-shift identity and the transmission formulas
sk_level, sk_u = -2.5, 15.0
sk_n, sk_phase, sk_green, one_shot = skeleton_second_order(sk_level, sk_u)
sk_caroli = GL * GR * abs(sk_green)**2
sk_current = -2 * GL * GR / G * sk_green.imag
sk_rule = ASYM * np.sin(np.pi * sk_n / 2)**2
print(f"skeleton test: e0 = {sk_level} meV, U = {sk_u} meV")
print(f"  n = {sk_n:.4f}, 2 delta/pi = {2*sk_phase/np.pi:.4f}")
print(f"  transmission: GL GR |G(0)|^2 {sk_caroli:.4f}, from A(0) {sk_current:.4f}")
print(f"  transmission from n {sk_rule:.4f}")
print(f"  one-shot self-energy: n - 2 delta/pi = {one_shot:.4f}")
assert abs(sk_n - 2 * sk_phase / np.pi) < 2e-3
assert abs(sk_caroli - sk_rule) < 3e-3 and abs(sk_current - sk_rule) < 3e-3

# Kondo scale from the response to a small spin splitting of the level
field = 0.006
spin_occ, _, _ = nrg(-U / 2, U, WIDE, field)
moment = (spin_occ[0] - spin_occ[1]) / 2
kondo = field / (4 * moment)
half_width = G / 2
bethe = np.sqrt(U * half_width / 2) * np.exp(-np.pi * U / (8 * half_width)
                                             + np.pi * half_width / (2 * U))
print(f"spin splitting {field} meV gives moment {moment:.5f}")
print(f"Kondo scale: NRG {kondo:.4f} meV = {kondo/KB:.3f} K")
print(f"Kondo scale: closed Bethe-ansatz form {bethe:.4f} meV")
assert abs(kondo / bethe - 1) < 0.15

# thermal loss at n = 1: quasiparticles of half width q_width against the KS level
q_width, kt = 4 * kondo / np.pi, KB * TEMP


def thermal_mean(func):
    return quad(lambda x: func(x) / (4 * np.cosh(x / 2)**2), -40, 40,
                points=[0], epsabs=1e-12, limit=200)[0]


def quasi_loss(x):
    decay = kt**2 * (x**2 + np.pi**2) / (2 * q_width)
    total = q_width + decay
    return 1 - q_width * total / ((kt * x)**2 + total**2)


def ks_loss(temperature):
    return thermal_mean(lambda x: 1 - 1 / (1 + (2 * KB * temperature * x / G)**2))


loss = thermal_mean(quasi_loss)
loss_formula = (np.pi * kt / q_width)**2
print(f"half width: quasiparticle {q_width:.4f} meV, KS {half_width:.2f} meV")
print(f"T = {TEMP*1e3:.0f} mK: kT = {kt:.5f} meV, kT/Kondo scale = {kt/kondo:.4f}")
print(f"  relative loss of G: Fermi liquid {loss:.4f}, leading T^2 {loss_formula:.4f}")
print(f"  relative loss of G: KS {ks_loss(TEMP):.2e}")
print(f"T = 4.2 K: kT/Kondo scale = {4.2*KB/kondo:.2f}, KS loss = {ks_loss(4.2):.4f}")
assert abs(loss / loss_formula - 1) < 0.2      # higher powers of temperature remain
assert ks_loss(TEMP) < 0.01 * loss

# symmetric finite band (a real lead has only its lower edge near the Fermi level)
band_occ, p, h = nrg(0.0, U, LEAD_FERMI)
band_n, band_phase = band_occ.sum(), phase_from_spectrum(p, h, LEAD_FERMI)
band_true = ASYM * np.sin(band_phase)**2
band_rule = ASYM * np.sin(np.pi * band_n / 2)**2
print(f"half band {LEAD_FERMI:.0f} meV, e0 = 0: n = {band_n:.4f}, "
      f"2 delta/pi = {2*band_phase/np.pi:.4f}")
print(f"  G/(2e^2/h): from phase {band_true:.4f}, from n {band_rule:.4f}")
wide_gap = abs(results[0.0][0] - 2 * results[0.0][1] / np.pi)
assert abs(band_n - 2 * band_phase / np.pi) > wide_gap

# one upper valley level, pushed up by the resident charge (wide-band Hartree estimate)
print(f"valley-orbit gap {VALLEY_GAP:.0f} meV = {VALLEY_GAP/kondo:.0f} Kondo scales")
for e0 in (-15.0, 0.0):
    upper = e0 + VALLEY_GAP + U * results[e0][0]
    charge = 2 / np.pi * np.arctan(G / 2 / upper)
    print(f"  e0 = {e0:.0f} meV: upper level {upper:.1f} meV, charge {charge:.3f}")

print("all good")
```

Running it gives:

```
U = 30.0 meV, Gamma_L = 3.0 meV, Gamma_R = 2.0 meV
conductance quantum 2e^2/h = 77.481 uS
coupling factor 4 GL GR/G^2 = 0.9600
NRG half bandwidth = 1000 meV, kept states = 300
U=0, level 2 meV: n NRG 0.5699, closed form 0.5704
level e0 = -15.0 meV: n = 1.0000, 2 delta/pi = 1.0000
  KS level -0.000 meV, Hxc potential 15.000 meV
  G/(2e^2/h): interacting 0.9600, KS 0.9600
  G: interacting 74.38 uS, KS 74.38 uS
  Hartree: n = 1.0000, G/(2e^2/h) = 0.9600
level e0 = -5.0 meV: n = 0.7835, 2 delta/pi = 0.7838
  KS level 0.884 meV, Hxc potential 5.884 meV
  G/(2e^2/h): interacting 0.8535, KS 0.8532
  G: interacting 66.13 uS, KS 66.11 uS
  Hartree: n = 0.5000, G/(2e^2/h) = 0.4800
level e0 = 0.0 meV: n = 0.4445, 2 delta/pi = 0.4452
  KS level 2.979 meV, Hxc potential 2.979 meV
  G/(2e^2/h): interacting 0.3978, KS 0.3968
  G: interacting 30.82 uS, KS 30.74 uS
  Hartree: n = 0.3122, G/(2e^2/h) = 0.2129
level e0 = 5.0 meV: n = 0.2235, 2 delta/pi = 0.2245
  KS level 6.826 meV, Hxc potential 1.826 meV
  G/(2e^2/h): interacting 0.1145, KS 0.1136
  G: interacting 8.87 uS, KS 8.80 uS
  Hartree: n = 0.1947, G/(2e^2/h) = 0.0870
skeleton test: e0 = -2.5 meV, U = 15.0 meV
  n = 0.6775, 2 delta/pi = 0.6775
  transmission: GL GR |G(0)|^2 0.7338, from A(0) 0.7339
  transmission from n 0.7341
  one-shot self-energy: n - 2 delta/pi = 0.1100
spin splitting 0.006 meV gives moment 0.02401
Kondo scale: NRG 0.0625 meV = 0.725 K
Kondo scale: closed Bethe-ansatz form 0.0627 meV
half width: quasiparticle 0.0795 meV, KS 2.50 meV
T = 50 mK: kT = 0.00431 meV, kT/Kondo scale = 0.0690
  relative loss of G: Fermi liquid 0.0273, leading T^2 0.0290
  relative loss of G: KS 9.77e-06
T = 4.2 K: kT/Kondo scale = 5.79, KS loss = 0.0558
half band 50 meV, e0 = 0: n = 0.4519, 2 delta/pi = 0.4643
  G/(2e^2/h): from phase 0.4263, from n 0.4077
valley-orbit gap 12 meV = 192 Kondo scales
  e0 = -15 meV: upper level 27.0 meV, charge 0.059
  e0 = 0 meV: upper level 25.3 meV, charge 0.063
all good
```
